# Which temperature puts the largest share of a blackbody's power near 13.5 nm?: test program

```python
# Result under test: the share f of blackbody power inside a narrow band of
# relative full width w at wavelength lam0 is
#     f = w * (15/pi^4) * x^4/(exp(x)-1),   x = h c/(lam0 k T),
# and is largest at x0 = 4(1-exp(-x0)); for 13.5 nm and w = 0.02 this means
# kT of about 23.4 eV and f of about 1.5 percent.
# Symbols: kT = temperature in eV, lam = wavelength in m, exitance in W/m^2.
# Direct side: quadrature of Planck's law and numerical maximization.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq
from scipy.special import lambertw

h, c, k, e = const.h, const.c, const.k, const.e
nm = 1e-9
lam0 = 13.5 * nm
w = 0.02
low, high = lam0 * (1 - w / 2), lam0 * (1 + w / 2)
photon_eV = h * c / lam0 / e


def planck(lam, kT):
    """Spectral exitance per unit wavelength, W/m^3."""
    return 2 * np.pi * h * c**2 / lam**5 / np.expm1(h * c / (lam * kT * e))


def power(a, b, kT):
    """Exitance between wavelengths a and b, integrated over ln(lam)."""
    def integrand(u):
        lam = np.exp(u)
        return lam * planck(lam, kT)
    return quad(integrand, np.log(a), np.log(b),
                epsabs=0, epsrel=1e-11, limit=200)[0]


def limits(kT):
    """Wavelengths beyond which the omitted share of power is below 1e-12."""
    scale = h * c / (kT * e)
    return scale / 60, scale / 1e-4


def total(kT):
    return power(*limits(kT), kT)


def fraction(kT):
    return power(low, high, kT) / total(kT)


def narrow(kT):
    x = photon_eV / kT
    return w * 15 / np.pi**4 * x**4 / np.expm1(x)


def maximize(func, a, b, tol=1e-7):
    return minimize_scalar(lambda t: -func(t), bounds=(a, b),
                           method="bounded", options={"xatol": tol}).x


# Root of the maximum condition, by iteration and by the Lambert function
iterates = [4.0]
for _ in range(30):
    iterates.append(4 * (1 - np.exp(-iterates[-1])))
x0 = iterates[-1]
assert abs(x0 - (4 + lambertw(-4 * np.exp(-4)).real)) < 1e-12
kT0 = photon_eV / x0
f0 = narrow(kT0)

# Normalization integral and total exitance
bose = quad(lambda x: x**3 / np.expm1(x), 0, 100, limit=200)[0]
assert abs(bose / (np.pi**4 / 15) - 1) < 1e-9
T_K = kT0 * e / k
M0 = total(kT0)
assert abs(M0 / (const.sigma * T_K**4) - 1) < 1e-8

# Direct maximum of the finite-band fraction; it differs at order w^2
kT_direct = maximize(fraction, 10, 60)
f_direct = fraction(kT_direct)
assert abs(kT_direct / kT0 - 1) < 2e-4
assert abs(f_direct / f0 - 1) < 1e-4
assert abs(kT_direct - 23.4) < 0.05 and abs(f_direct - 0.015) < 0.0005

# One maximum only over a wide temperature range
scan = np.array([fraction(t) for t in np.geomspace(2, 300, 60)])
rising = np.diff(scan) > 0
assert rising[0] and not rising[-1]
assert np.count_nonzero(rising[1:] != rising[:-1]) == 1

# Second-order correction for the finite band
correction = fraction(kT0) / f0 - 1
correction_formula = (14 - 4 * x0) * w**2 / 24
assert abs(correction / correction_formula - 1) < 0.02

# Logarithmic slope of band power and curvature of the fraction
step = 0.01
up, down = kT0 * np.exp(step), kT0 * np.exp(-step)
slope = np.log(power(low, high, up) / power(low, high, down)) / (2 * step)
assert abs(slope - 4) < 2e-3
band_scan = [power(low, high, t) for t in np.geomspace(2, 300, 60)]
assert np.all(np.diff(band_scan) > 0)
curvature = (np.log(fraction(up)) + np.log(fraction(down))
             - 2 * np.log(fraction(kT0))) / step**2
assert abs(curvature / (12 - 4 * x0) - 1) < 5e-3

# Spectral peaks at the optimum temperature
peak_log = maximize(lambda s: s * planck(s * nm, kT0), 5, 30)
peak_wien = maximize(lambda s: planck(s * nm, kT0), 5, 30)
assert abs(peak_log - 13.5) < 1e-4
kT_wien = kT0 * peak_wien / 13.5
assert abs(maximize(lambda s: planck(s * nm, kT_wien), 5, 30) - 13.5) < 1e-4
f_wien = fraction(kT_wien)
assert f_wien < f_direct

# Temperatures at which the fraction is 90 percent of its maximum
T90_low = brentq(lambda t: fraction(t) - 0.9 * f_direct, 10, kT0)
T90_high = brentq(lambda t: fraction(t) - 0.9 * f_direct, kT0, 60)

# Two black areas of equal size at different temperatures
cool, hot = 15.0, 30.0
mixed = ((power(low, high, cool) + power(low, high, hot))
         / (total(cool) + total(hot)))
mixed_formula = ((cool**4 * narrow(cool) + hot**4 * narrow(hot))
                 / (cool**4 + hot**4))
assert abs(mixed / mixed_formula - 1) < 5e-4
assert mixed < f_direct

# Selective emitter: emissivity 1 in a window and eps outside it
win_a, win_b = 13.0 * nm, 14.0 * nm


def selective(kT, eps):
    a, b = limits(kT)
    emitted = (eps * power(a, win_a, kT) + power(win_a, win_b, kT)
               + eps * power(win_b, b, kT))
    return power(low, high, kT) / emitted


window_share = power(win_a, win_b, kT0) / M0
selective_rows = []
for eps in (0.5, 0.2):
    best = maximize(lambda t: selective(t, eps), 10, 60, 1e-6)
    value = selective(best, eps)
    narrow_window = f0 / w * (win_b - win_a) / lam0
    estimate = f0 / (eps + (1 - eps) * narrow_window)
    assert abs(value / estimate - 1) < 1e-3
    assert abs(best / kT0 - 1) < 5e-3
    assert value > f_direct
    selective_rows.append((eps, best, value))

# Black sphere with rough parameters of a laser-heated tin plasma
diameter_um, pulse_ns, rate_kHz = 100.0, 10.0, 50.0
area_m2 = np.pi * (diameter_um * 1e-6)**2
energy_total = M0 * area_m2 * pulse_ns * 1e-9
energy_band = power(low, high, kT0) * area_m2 * pulse_ns * 1e-9
mean_band = energy_band * rate_kHz * 1e3

print(f"band centre: {lam0/nm:.1f} nm, full width {100*w:.0f} %")
print(f"band edges: {low/nm:.3f} and {high/nm:.3f} nm")
print(f"photon energy at centre: {photon_eV:.3f} eV")
for n in range(5):
    print(f"iterate {n} of x: {iterates[n]:.5f}")
print(f"root x0: {x0:.6f}")
print(f"x0^4/(exp(x0)-1): {x0**4/np.expm1(x0):.5f}")
print(f"15/pi^4: {15/np.pi**4:.6f}")
print(f"fraction per unit relative width: {f0/w:.5f}")
print(f"optimum kT, formula: {kT0:.4f} eV")
print(f"optimum kT, direct maximum: {kT_direct:.4f} eV")
print(f"optimum temperature: {T_K:.4e} K")
print(f"maximum fraction, formula: {100*f0:.4f} %")
print(f"maximum fraction, direct: {100*f_direct:.4f} %")
print(f"finite-band correction, direct: {correction:.3e}")
print(f"finite-band correction, formula: {correction_formula:.3e}")
print(f"log slope of band power at optimum: {slope:.4f}")
print(f"log curvature, direct: {curvature:.4f}")
print(f"log curvature, formula: {12-4*x0:.4f}")
for ratio in (0.9, 1.1):
    loss = 1 - fraction(ratio * kT0) / fraction(kT0)
    print(f"relative loss at {ratio:.1f} of optimum kT: {100*loss:.2f} %")
print(f"90 % of maximum at kT: {T90_low:.2f} and {T90_high:.2f} eV")
print(f"peak of lam*M_lam at optimum: {peak_log:.3f} nm")
print(f"peak of M_lam at optimum: {peak_wien:.3f} nm")
print(f"kT with M_lam peak at 13.5 nm: {kT_wien:.3f} eV")
print(f"fraction at that kT: {100*f_wien:.3f} %")
print(f"mixture temperatures: {cool:.0f} and {hot:.0f} eV")
print(f"fraction of equal-area mixture: {100*mixed:.3f} %")
print(f"window: {win_a/nm:.1f} to {win_b/nm:.1f} nm")
print(f"blackbody share of window: {100*window_share:.3f} %")
for eps, best, value in selective_rows:
    print(f"outside emissivity {eps:.1f}: optimum kT {best:.3f} eV")
    print(f"outside emissivity {eps:.1f}: fraction {100*value:.3f} %")
print(f"sphere diameter: {diameter_um:.0f} um")
print(f"emission time: {pulse_ns:.0f} ns, rate {rate_kHz:.0f} kHz")
print(f"sphere area: {area_m2*1e4:.4e} cm2")
print(f"total exitance: {M0/1e4:.4e} W/cm2")
print(f"in-band exitance: {power(low, high, kT0)/1e4:.4e} W/cm2")
print(f"total energy per pulse: {energy_total*1e3:.2f} mJ")
print(f"in-band energy per pulse: {energy_band*1e3:.3f} mJ")
print(f"mean in-band power, all directions: {mean_band:.1f} W")
print("done: every assertion held")
```

It prints:

```
band centre: 13.5 nm, full width 2 %
band edges: 13.365 and 13.635 nm
photon energy at centre: 91.840 eV
iterate 0 of x: 4.00000
iterate 1 of x: 3.92674
iterate 2 of x: 3.92117
iterate 3 of x: 3.92073
iterate 4 of x: 3.92069
root x0: 3.920690
x0^4/(exp(x0)-1): 4.77984
15/pi^4: 0.153990
fraction per unit relative width: 0.73605
optimum kT, formula: 23.4245 eV
optimum kT, direct maximum: 23.4261 eV
optimum temperature: 2.7183e+05 K
maximum fraction, formula: 1.4721 %
maximum fraction, direct: 1.4721 %
finite-band correction, direct: -2.806e-05
finite-band correction, formula: -2.805e-05
log slope of band power at optimum: 4.0003
log curvature, direct: -3.6826
log curvature, formula: -3.6828
relative loss at 0.9 of optimum kT: 2.11 %
relative loss at 1.1 of optimum kT: 1.60 %
90 % of maximum at kT: 18.64 and 30.12 eV
peak of lam*M_lam at optimum: 13.500 nm
peak of M_lam at optimum: 10.660 nm
kT with M_lam peak at 13.5 nm: 18.497 eV
fraction at that kT: 1.315 %
mixture temperatures: 15 and 30 eV
fraction of equal-area mixture: 1.307 %
window: 13.0 to 14.0 nm
blackbody share of window: 5.450 %
outside emissivity 0.5: optimum kT 23.425 eV
outside emissivity 0.5: fraction 2.792 %
outside emissivity 0.2: optimum kT 23.422 eV
outside emissivity 0.2: fraction 6.043 %
sphere diameter: 100 um
emission time: 10 ns, rate 50 kHz
sphere area: 3.1416e-04 cm2
total exitance: 3.0960e+10 W/cm2
in-band exitance: 4.5575e+08 W/cm2
total energy per pulse: 97.26 mJ
in-band energy per pulse: 1.432 mJ
mean in-band power, all directions: 71.6 W
done: every assertion held
```
